**Type-I multisecant update: Galerkin condition and breakdown of \(\Delta X^T\Delta F\)**

For \(F(x)=g(x)-x\) with history \(\Delta X,\Delta F\), starting inverse Jacobian \(G_0\) and metric \(W\), the least-change Jacobian has the inverse \(G_0+(\Delta X-G_0\Delta F)(\Delta X^TWG_0\Delta F)^{-1}\Delta X^TWG_0\), and for \(G_0=-\beta1\), \(W=1\) the extrapolated residual is orthogonal to span \(\Delta X\) with small matrix \(S=\Delta X^T\Delta F\). On one random history the program asserts this update against a minimum-norm solve of the secant constraints, together with the inverse, the determinant identity, the preconditioned variants, the principal-angle formulas for \(\det S\) and the projector norm, the residual bounds and, on 200 random matrices and histories, the angle bound for a positive definite symmetric part. A constructed Hessenberg matrix with singular \(H_2\) is asserted to give a singular \(S\) at full-rank \(\Delta X\) and a stagnating GMRES step. The SCF model has two-site units with hopping \(t\), polarisation \(p\), kernel \(K\) and response \(M=-\chi_0\); \(A=1+MK\) is asserted against finite differences of the diagonalised map, and for six units \(M^{-1}A\) against the finite-difference energy Hessian. For two units \(A\) has eigenvalues 1.37 and 51.1 but an indefinite symmetric part: for a starting residual along \((1,-2.3)\), chosen close to a zero of \(S\), the residual at the extrapolated point, before the mixing term is added, is \(\tan\theta=21.1\) times the starting one for type I and 0.999 times for type II, while the \(K\)-metric extrapolation cuts the \(KA\)-norm error to 0.425 of its starting value. \(S\) also has an exact zero on the nonlinear map. For six units, in 50-digit arithmetic, the extrapolated points are asserted equal to the FOM, GMRES and \(KA\)-error-minimising iterates built from an independent Arnoldi basis, along with \(\det S_k=(-1)^k\beta^{2k}\prod_{j<k}\|\bar r_j\|^2\det H_k\), \(1/\rho_k^2=\sum_{j\le k}1/\|\bar r_j\|^2\) and \(\rho_k=\|\bar r_k\|\cos\theta_k\), where \(\bar r_k\) and \(\rho_k\) are the type-I residual and the GMRES residual norm. The output shows \(|\det S_k|\) falling to \(10^{-26}\) while \(\cos\theta_k\) stays above 0.8, so that run never nears breakdown.

## Check in Python

```python
# Type-I multisecant update for F(x) = g(x) - x = 0 with history dX, dF (n x m).
# Result under test: the least-change Jacobian J = J0 + (dF - J0 dX)(dX^T W dX)^-1 dX^T W
# has inverse G = G0 + (dX - G0 dF)(dX^T W G0 dF)^-1 dX^T W G0; for G0 = -beta, W = 1 the
# step is xbar + beta*rbar with rbar = F - dF S^-1 dX^T F, S = dX^T dF (Galerkin, FOM).
# S is singular iff a principal angle between span dX and span dF is 90 deg (full rank);
# for F = b - A x with full history iff the Arnoldi matrix H_k is singular (GMRES stalls).
# Model: two-site units, hopping t, polarisation p, potential v = vext + K p (hartree),
# A = 1 + M K with M = -chi0 diagonal.
import numpy as np
from numpy.linalg import inv, solve, det, norm, lstsq, eigh, eigvalsh, eigvals, qr
from scipy.linalg import subspace_angles
from scipy.optimize import brentq
from mpmath import mp

rng = np.random.default_rng(1)
def spd(n):
    B = rng.normal(size=(n, n))
    return B @ B.T / n + 0.3 * np.eye(n)
def root(W):
    w, Q = eigh(W)
    return Q @ np.diag(np.sqrt(w)) @ Q.T
def rel(a, b):
    return norm(a - b) / norm(b)

# ---- algebra on random histories
n, m, beta = 7, 3, 0.3
I = np.eye(n)
dX, dF, F = rng.normal(size=(n, m)), rng.normal(size=(n, m)), rng.normal(size=n)
def least_change(J0, W):   # minimum-norm solution of the vectorised secant constraints
    Wh = root(W)
    z = lstsq(np.kron((Wh @ dX).T, I), (dF - J0 @ dX).flatten('F'), rcond=None)[0]
    return J0 + z.reshape((n, n), order='F') @ Wh
J0, W = -2 * I + 0.3 * rng.normal(size=(n, n)), spd(n)
G0, J = inv(J0), least_change(J0, W)
assert rel(J0 + (dF - J0 @ dX) @ solve(dX.T @ W @ dX, dX.T @ W), J) < 1e-9
assert rel(G0 + (dX - G0 @ dF) @ solve(dX.T @ W @ G0 @ dF, dX.T @ W @ G0), inv(J)) < 1e-8
assert abs(det(J0) * det(dX.T @ W @ G0 @ dF) / det(dX.T @ W @ dX) / det(J) - 1) < 1e-8
S = dX.T @ dF
gam = solve(S, dX.T @ F)
r1 = F - dF @ gam
assert rel(-dX @ gam + beta * r1, -solve(least_change(-I / beta, I), F)) < 1e-8
P = spd(n)
Gp = -P + (dX + P @ dF) @ solve(S, dX.T)
assert rel(Gp, inv(least_change(-inv(P), inv(P)))) < 1e-8
assert rel(Gp, inv(least_change(-inv(P), I))) > 1e-3
cosines = np.cos(subspace_angles(dX, dF))
assert abs(abs(det(qr(dX)[1]) * det(qr(dF)[1])) * np.prod(cosines) / abs(det(S)) - 1) < 1e-8
assert abs(norm(I - dF @ solve(S, dX.T), 2) * cosines.min() - 1) < 1e-8
r2 = F - dF @ lstsq(dF, F, rcond=None)[0]
assert norm(r2) * (1 + 1e-6) < norm(r1) <= norm(r2) / cosines.min()
for _ in range(200):       # angle bound when the symmetric part is positive definite
    B = rng.normal(size=(n, n))
    At, X = spd(n) + B - B.T, rng.normal(size=(n, m))
    assert np.cos(subspace_angles(X, At @ X)[0]) >= eigvalsh((At + At.T) / 2)[0] / norm(At, 2)

# ---- constructed breakdown at the second step
H = np.triu(rng.normal(size=(5, 5)), -1)
H[0, 0], H[1, 0], H[2, 1] = 1.0, 0.8, 0.9
H[1, 1] = H[0, 1] * H[1, 0] / H[0, 0]
V = qr(rng.normal(size=(5, 5)))[0]
At, b = V @ H @ V.T, V[:, 0]
x1 = beta * b; f1 = b - At @ x1; g = (x1 @ f1) / (x1 @ (f1 - b))
x2 = x1 - g * x1 + beta * (f1 - g * (f1 - b))
X = np.c_[x1, x2 - x1]
sv = np.linalg.svd(X.T @ (-At @ X), compute_uv=False)
gm = [norm(b - Y @ lstsq(Y, b, rcond=None)[0]) for Y in (np.c_[At @ b], np.c_[At @ b, At @ At @ b])]
assert sv[1] / sv[0] < 1e-12 and np.linalg.cond(X) < 1e3 and abs(det(At)) > 1e-6
assert abs(gm[1] / gm[0] - 1) < 1e-10
print(f"constructed k=2 breakdown: sigma ratio of S = {sv[1]/sv[0]:.1e}, cond dX = {np.linalg.cond(X):.3f}")
print(f"  GMRES residuals k=1,2: {gm[0]:.8f} {gm[1]:.8f}")

# ---- SCF model
U, lam, tsoft, tstiff, beta = 0.5, 0.5, 0.01, 1.0, 0.02
print(f"U = {U} Ha, lambda = {lam}, t_soft = {tsoft} Ha, t_stiff = {tstiff} Ha, beta = {beta}")
def model(N):
    i = np.arange(N)
    return np.where(i % 2 == 0, tsoft, tstiff), U * lam ** abs(i[:, None] - i[None, :])
def resid(p, t, K, ve):    # output minus input polarisation, by diagonalisation
    out = []
    for v, ti in zip(ve + K @ p, t):
        c = eigh(np.array([[v, -ti], [-ti, -v]]))[1][:, 0]
        out.append(c[0] ** 2 - c[1] ** 2)
    return np.array(out) - p
def response(p, t, K, ve):
    return np.diag(t ** 2 / ((ve + K @ p) ** 2 + t ** 2) ** 1.5)
def fd_A(p, t, K, ve, h=1e-6):
    return np.array([resid(p - h * e, t, K, ve) - resid(p + h * e, t, K, ve) for e in np.eye(len(p))]).T / (2 * h)

t, K = model(2); z = np.zeros(2)
M = response(z, t, K, z); A = np.eye(2) + M @ K
assert abs(fd_A(z, t, K, z) - A).max() < 1e-5
ev, es = np.sort(eigvals(A).real), eigvalsh((A + A.T) / 2)
assert ev[0] >= 1 and es[0] < 0 < es[1]
sroots = np.sort(np.roots([A[1, 1], -(A[0, 1] + A[1, 0]), A[0, 0]]))
print("TWO UNITS  M =", np.diag(M).round(6), "1/Ha;  A rows", A[0].round(6), A[1].round(6))
print(f"eigenvalues of A: {ev[0]:.4f} {ev[1]:.4f};  of A_s: {es[0]:.4f} {es[1]:.4f}")
print(f"roots s of r.A.r = 0, r=(1,-s): {sroots[0]:.5f} {sroots[1]:.5f}")
def first_step(s, h):
    x0 = -h * solve(A, np.array([1.0, -s])); f0 = resid(x0, t, K, z)
    x1 = x0 + beta * f0; f1 = resid(x1, t, K, z)
    return x0, f0, x1, f1, x1 - x0, f1 - f0
s, h = 2.3, 1e-4
r = np.array([1.0, -s]); Ar = A @ r
c = r @ Ar / norm(r) / norm(Ar); cK = r @ K @ Ar / np.sqrt((r @ K @ r) * (Ar @ K @ Ar))
print(f"s = {s}: A r = {Ar.round(4)}, r.A.r = {r@Ar:.4f}, |r| = {norm(r):.4f}, |Ar| = {norm(Ar):.4f}")
print(f"cos theta = {c:.5f}, tan = {np.sqrt(1-c*c)/c:.4f}, sin = {np.sqrt(1-c*c):.5f}")
print(f"r.K.r = {r@K@r:.4f} Ha, r.K.A.r = {r@K@Ar:.4f} Ha, cos theta_K = {cK:.4f}, bound {ev[0]/ev[1]:.4f}")
assert cK >= ev[0] / ev[1]
x0, f0, x1, f1, dx, df = first_step(s, h)
ratio, eratio = {}, {}
for name, test in (("type I", dx), ("type II", df), ("type I, K metric", K @ dx)):
    xb = x1 - dx * (test @ f1) / (test @ df)
    ratio[name] = norm(resid(xb, t, K, z)) / norm(f0)
    eratio[name] = np.sqrt((xb @ K @ A @ xb) / (x0 @ K @ A @ x0))
    print(f"nonlinear map, h = {h}, {name}: |F(xbar)|/|F0| = {ratio[name]:.4f}, KA-error ratio = {eratio[name]:.4f}")
assert abs(ratio["type I"] * c / np.sqrt(1 - c * c) - 1) < 1e-3
assert abs(ratio["type II"] / np.sqrt(1 - c * c) - 1) < 1e-3
assert eratio["type I, K metric"] < min(1, eratio["type II"], eratio["type I"])
h = 0.02
s0 = brentq(lambda q: first_step(q, h)[4] @ first_step(q, h)[5], 2.0, 3.0, xtol=1e-14)
x0, f0, x1, f1, dx, df = first_step(s0, h)
stall = norm(f1 - df * (df @ f1) / (df @ df)) / norm(f0)
assert abs(s0 - sroots[0]) < 1e-2 and abs(dx @ df) < 1e-9 * norm(dx) * norm(df)
assert abs(stall - 1) < 1e-9 and dx @ K @ df < -0.05 * np.sqrt((dx @ K @ dx) * (df @ K @ df))
print(f"nonlinear zero of S, h = {h}: s = {s0:.5f}, cos = {abs(dx@df)/norm(dx)/norm(df):.1e}")
print(f"  type II ratio = {stall:.8f}, dx.K.dF = {dx@K@df:.4e} Ha")
As = fd_A(z, t, -K, z); evs = np.sort(eigvals(As).real); hs = eigvalsh(inv(M) - K)
assert evs[0] < 0 < evs[1] and hs[0] < 0 < hs[1]
for _ in range(200):
    B = spd(2) @ As; e = eigvalsh(B + B.T)
    assert e[0] < 0 < e[1]
print(f"saddle K -> -K: eig A {evs[0]:.4f} {evs[1]:.4f}; Hessian {hs[0]:.4f} {hs[1]:.4f} Ha")

# ---- six units
N = 6; t, K = model(N); ve = 0.01 * (np.arange(N) - 2.5); p = np.zeros(N)
for _ in range(30):
    p = p - solve(np.diag(t / (1 - p * p) ** 1.5) + K, t * p / np.sqrt(1 - p * p) + ve + K @ p)
assert norm(resid(p, t, K, ve)) < 1e-11
M = response(p, t, K, ve); A = np.eye(N) + M @ K
assert abs(fd_A(p, t, K, ve) - A).max() < 1e-5
En = lambda q: -t @ np.sqrt(1 - q * q) + ve @ q + q @ K @ q / 2
d = 1e-4 * np.eye(N)
Hess = np.array([[En(p+a+c2) - En(p+a-c2) - En(p-a+c2) + En(p-a-c2) for c2 in d] for a in d]) / 4e-8
assert abs(Hess - inv(M) @ A).max() < 1e-5
ev, es = eigvals(A), eigvalsh((A + A.T) / 2)
assert abs(ev.imag).max() < 1e-9 and ev.real.min() >= 1 and es[0] < 0 and eigvalsh(K)[0] > 0
print("SIX UNITS  vext =", ve.round(4), "Ha")
print("p* =", p.round(5), f" E = {En(p):.6f} Ha")
print("M =", np.diag(M).round(3), "1/Ha")
print("eig A   =", np.sort(ev.real).round(3))
print("eig A_s =", es.round(3))

mp.dps = 50
Km = mp.matrix(K.tolist()); Am = mp.eye(N) + mp.matrix(M.tolist()) * Km
xs_ = mp.matrix(p.tolist()); bm = Am * xs_
def cols(vs):
    return mp.matrix([[v[i] for v in vs] for i in range(N)])
def sub(B, a, c2):
    return mp.matrix([[B[i, j] for j in range(c2)] for i in range(a)])
def multisecant(bt, kind, Wm, kmax=5):
    xs = [mp.matrix(N, 1), bm * bt]; out = []
    for k in range(1, kmax + 1):
        fs = [bm - Am * x for x in xs]
        X = cols([xs[j + 1] - xs[j] for j in range(k)]); Y = cols([fs[j + 1] - fs[j] for j in range(k)])
        T = Wm * X if kind == 1 else Y
        g = mp.lu_solve(T.T * Y, T.T * fs[-1])
        out.append((xs[-1] - X * g, mp.det(T.T * Y)))
        xs.append(xs[-1] - X * g + (fs[-1] - Y * g) * bt)
    return out
bt = mp.mpf(beta)
one, oneb = multisecant(bt, 1, mp.eye(N)), multisecant(mp.mpf(0.5), 1, mp.eye(N))
two, oneK = multisecant(bt, 2, None), multisecant(bt, 1, Km)
r0 = mp.norm(bm); vs = [bm / r0]; Hm = mp.matrix(N, N); L = mp.cholesky(Km * Am)
err = lambda x: mp.norm(L.T * (xs_ - x))
fom, last, tiny = [r0], err(mp.matrix(N, 1)), mp.mpf(10) ** -25
print(f"|r0| = {float(r0):.5f}, KA-norm error at start = {float(last):.5f} Ha^(1/2)")
print("k |r_I| |r_II| |r_I,K| cos_k detH_k detS_k ; KA-err I, II, K in Ha^(1/2)")
for k in range(1, 6):
    w = Am * vs[-1]
    for j, v in enumerate(vs):
        Hm[j, k - 1] = (v.T * w)[0]; w = w - v * Hm[j, k - 1]
    Hm[k, k - 1] = mp.norm(w); Vk = cols(vs); vs.append(w / Hm[k, k - 1])
    e1 = mp.matrix(k + 1, 1); e1[0] = r0
    xF = Vk * mp.lu_solve(sub(Hm, k, k), sub(e1, k, 1))
    xG = Vk * mp.lu_solve(sub(Hm, k + 1, k), e1)
    xC = Vk * mp.lu_solve(L.T * Vk, L.T * xs_)
    for a, c2 in ((one, xF), (oneb, xF), (two, xG), (oneK, xC)):
        assert mp.norm(a[k - 1][0] - c2) < tiny
    dH = mp.det(sub(Hm, k, k))
    assert abs((-1) ** k * bt ** (2 * k) * mp.fprod(q * q for q in fom) * dH / one[k - 1][1] - 1) < tiny
    rI, rII, rK = (mp.norm(bm - Am * a[k - 1][0]) for a in (one, two, oneK))
    fom.append(mp.norm(bm - Am * xF))
    assert abs(rII ** 2 * mp.fsum(1 / q ** 2 for q in fom) - 1) < tiny
    Vf = np.array(Vk.tolist(), dtype=float); ang = subspace_angles(Vf, A @ Vf)
    assert abs(float(rII / rI) / np.cos(ang[0]) - 1) < 1e-7 and (k == 1 or ang[1] < 1e-7)
    eI, eII, eK = (err(a[k - 1][0]) for a in (one, two, oneK))
    assert eK < eI and eK < eII and eK < last and rII < rI and (-1) ** k * oneK[k - 1][1] > 0
    last = eK
    print(k, *(f"{float(q):.4e}" for q in (rI, rII, rK, np.cos(ang[0]), dH, one[k - 1][1])))
    print("   KA-err", *(f"{float(q):.4e}" for q in (eI, eII, eK)))
print("every check passed")
```

Printed output:

```
constructed k=2 breakdown: sigma ratio of S = 6.2e-17, cond dX = 8.741
  GMRES residuals k=1,2: 0.62469505 0.62469505
U = 0.5 Ha, lambda = 0.5, t_soft = 0.01 Ha, t_stiff = 1.0 Ha, beta = 0.02
TWO UNITS  M = [100.   1.] 1/Ha;  A rows [51. 25.] [0.25 1.5 ]
eigenvalues of A: 1.3741 51.1259;  of A_s: -1.5340 54.0340
roots s of r.A.r = 0, r=(1,-s): 2.34705 14.48629
s = 2.3: A r = [-6.5 -3.2], r.A.r = 0.8600, |r| = 2.5080, |Ar| = 7.2450
cos theta = 0.04733, tan = 21.1047, sin = 0.99888
r.K.r = 1.9950 Ha, r.K.A.r = 3.3675 Ha, cos theta_K = 0.3938, bound 0.0269
nonlinear map, h = 0.0001, type I: |F(xbar)|/|F0| = 21.1043, KA-error ratio = 10.2769
nonlinear map, h = 0.0001, type II: |F(xbar)|/|F0| = 0.9989, KA-error ratio = 0.9774
nonlinear map, h = 0.0001, type I, K metric: |F(xbar)|/|F0| = 1.9408, KA-error ratio = 0.4254
nonlinear zero of S, h = 0.02: s = 2.34709, cos = 2.2e-14
  type II ratio = 1.00000000, dx.K.dF = -5.8978e-07 Ha
saddle K -> -K: eig A -49.1259 0.6259; Hessian -0.5495 0.5595 Ha
SIX UNITS  vext = [-0.025 -0.015 -0.005  0.005  0.015  0.025] Ha
p* = [ 0.04867  0.00247  0.00534 -0.00084 -0.02731 -0.01283]  E = -3.031007 Ha
M = [99.645  1.    99.996  1.    99.888  1.   ] 1/Ha
eig A   = [ 1.299  1.3    1.374 34.806 47.9   70.587]
eig A_s = [-6.904 -1.767  0.994 35.379 50.939 78.623]
|r0| = 2.94994, KA-norm error at start = 0.29346 Ha^(1/2)
k |r_I| |r_II| |r_I,K| cos_k detH_k detS_k ; KA-err I, II, K in Ha^(1/2)
1 3.6346e-01 3.6073e-01 3.6075e-01 9.9250e-01 4.9807e+01 -1.7337e-01
   KA-err 3.7712e-02 3.7499e-02 3.7497e-02
2 2.6905e-02 2.6831e-02 2.7937e-02 9.9723e-01 3.4063e+03 6.2654e-04
   KA-err 8.9326e-03 8.9437e-03 8.9103e-03
3 1.9957e-02 1.6013e-02 2.1654e-02 8.0238e-01 5.7977e+04 -3.0878e-09
   KA-err 8.2630e-03 8.3606e-03 8.2316e-03
4 1.5421e-04 1.5420e-04 1.6853e-04 9.9995e-01 1.6141e+05 1.3696e-15
   KA-err 7.4461e-05 7.4437e-05 7.4106e-05
5 4.3621e-08 4.3621e-08 5.1963e-08 1.0000e+00 2.1009e+05 -1.6957e-26
   KA-err 2.1064e-08 2.1064e-08 2.0876e-08
every check passed
```
